# Why a highly charged film can fall below a weakly charged one: verification in Python

```python
# Surface-potential crossover of two charged insulating films.
# Result under test: a film charged to V_HIGH that injects all its surface
# charge at t = 0 falls below an uninjected film held at V_WEAK at the time
#   t_c = L^2/(2 mu V_WEAK)                      if V_WEAK <= V_HIGH/2,
#   t_c = 2 L^2/(mu V_HIGH) (1 - V_WEAK/V_HIGH)  otherwise.
# L: thickness, mu: mobility, transit = L^2/(mu V_HIGH): front transit time.
# The independent side is a simulation of charged sheets: the field on each
# sheet is found by counting the charge above it, the potential by summation.
# Working units: cm, V, s, C. Magnitudes of charge and potential are used.
import numpy as np
from scipy import constants as const

L = 25e-4            # cm
EPS_R = 2.3
MU = 1e-11           # cm^2/(V s)
V_HIGH = 2500.0      # V
V_WEAK = 750.0       # V
TEMPERATURE = 300.0  # K
BREAKDOWN = 5e6      # V/cm, rough
CONDUCTIVITY = 1e-18 # S/cm, rough

eps = EPS_R * const.epsilon_0 / 100.0   # F/cm
field_high, field_weak = V_HIGH / L, V_WEAK / L
transit = L**2 / (MU * V_HIGH)
times = np.arange(0, 1201) * transit / 200


def crossing_formula(v_high, v_weak):
    if v_weak <= v_high / 2:
        return L**2 / (2 * MU * v_weak)
    return 2 * L**2 / (MU * v_high) * (1 - v_weak / v_high)


def full_injection_formula(t):
    early = V_HIGH * (1 - t / (2 * transit))
    late = L**2 / (2 * MU * np.maximum(t, transit))
    return np.where(t < transit, early, late)


def run_sheets(v_start, n=400, kept=0.0, emission=None, trap_life=None):
    """Return potential (V) and remaining charge (C/cm^2) at all times.
    kept: fraction that never leaves the surface.
    emission: loss rate of the surface field as a function of that field.
    trap_life: mean time after which a carrier is stopped for good."""
    step_field = v_start / L / n        # field step across one sheet
    index = np.arange(n)
    depth = np.zeros(n)
    surface_field = v_start / L * (1.0 if emission else kept)
    stop_time = np.full(n, np.inf)
    if trap_life:
        shuffled = np.random.default_rng(1).permutation(n)
        stop_time = -trap_life * np.log((shuffled + 0.5) / n)
    dt = times[1] - times[0]
    volts, charge = [], []
    for t in times:
        inside = depth < L
        volts.append(step_field * np.sum((L - depth)[inside]))
        charge.append(eps * step_field * inside.sum())
        held = np.ceil(surface_field / step_field - 1e-9)
        rank = np.empty(n)              # number of sheets above each sheet
        rank[np.argsort(depth, kind="stable")] = index
        field = step_field * (rank + 0.5)
        moving = (index >= held) & inside & (t < stop_time)
        depth = depth + np.where(moving, MU * field * dt, 0.0)
        if emission:
            surface_field -= dt * emission(surface_field)
    return np.array(volts), np.array(charge)


def first_crossing(volts, level):
    below = np.flatnonzero(volts < level)
    if below.size == 0:
        return np.inf
    k = below[0]
    share = (volts[k - 1] - level) / (volts[k - 1] - volts[k])
    return times[k - 1] + share * (times[k] - times[k - 1])


def at(t, curve):
    return float(np.interp(t, times, curve))


# Full injection: decay curve and both branches of the crossing time.
v_full, q_full = run_sheets(V_HIGH)
v_coarse, _ = run_sheets(V_HIGH, n=200)
assert np.max(np.abs(v_full - full_injection_formula(times))) < 1e-3 * V_HIGH
t_c = crossing_formula(V_HIGH, V_WEAK)
t_sim = first_crossing(v_full, V_WEAK)
t_coarse = first_crossing(v_coarse, V_WEAK)
assert abs(t_sim / t_c - 1) < 2e-3
V_UPPER = 0.7 * V_HIGH
t_upper = crossing_formula(V_HIGH, V_UPPER)
t_upper_sim = first_crossing(v_full, V_UPPER)
assert abs(t_upper_sim / t_upper - 1) < 2e-3

# The late crossing time does not depend on the higher starting potential.
v_higher, _ = run_sheets(1.4 * V_HIGH)
t_higher = first_crossing(v_higher, V_WEAK)
assert abs(t_higher / t_c - 1) < 2e-3

# At a crossing after the front transit the injected film holds twice the
# charge of the weak film.
sigma_high, sigma_weak = eps * field_high, eps * field_weak
sigma_left = at(t_c, q_full)
assert abs(sigma_left / sigma_weak - 2) < 0.03   # one sheet is about 0.01

# Both films inject fully: the curves merge and do not cross.
v_weak_full, _ = run_sheets(V_WEAK)
assert np.min(v_full - v_weak_full) > -1e-3 * V_HIGH
t_late = 4 * transit
assert abs(at(t_late, v_full) / at(t_late, v_weak_full) - 1) < 5e-3

# Incomplete injection: delayed crossing, and none above the threshold.
w = V_WEAK / V_HIGH
residue_rows = []
for r in (0.1, 0.2):
    predicted = transit / (w + np.sqrt(w**2 - r**2))
    simulated = first_crossing(run_sheets(V_HIGH, kept=r)[0], V_WEAK)
    assert abs(simulated / predicted - 1) < 4e-3
    residue_rows.append((r, predicted, simulated))
v_stuck, _ = run_sheets(V_HIGH, kept=0.35)
assert np.isinf(first_crossing(v_stuck, V_WEAK))


# One injection law for both films, set by the present surface field alone.
def threshold_law(field):
    return 50 / transit * max(field - field_weak, 0.0)


def smooth_law(field):
    return 0.2 / transit * field * np.exp(field / (0.2 * field_high))


v_thr, _ = run_sheets(V_HIGH, emission=threshold_law)
v_smooth_high, _ = run_sheets(V_HIGH, emission=smooth_law)
v_smooth_weak, _ = run_sheets(V_WEAK, emission=smooth_law)
one_sheet = V_HIGH / 400                # resolution of the simulation
assert np.min(v_thr - V_WEAK) > -one_sheet
assert np.min(v_smooth_high - v_smooth_weak) > -one_sheet
assert np.min(v_full - V_WEAK) < -10 * one_sheet   # the contrast does cross

# Permanent trapping in the bulk, with one random assignment of stopping times.
# The last digits of the resulting times and potentials depend on it.
v_trap_slow, _ = run_sheets(V_HIGH, n=1000, trap_life=10 * transit)
v_trap_fast, _ = run_sheets(V_HIGH, n=1000, trap_life=transit)
t_trap = first_crossing(v_trap_slow, V_WEAK)
assert t_c < t_trap < times[-1]
assert np.isinf(first_crossing(v_trap_fast, V_WEAK))

# The same quantities from the atomic-unit formulas.
bohr = const.physical_constants["atomic unit of length"][0]
hartree_volt = const.physical_constants["Hartree energy in eV"][0]
time_au = const.physical_constants["atomic unit of time"][0]
L_au = L * 1e-2 / bohr
mu_au = MU * 1e-4 / (const.e * bohr**2 / const.hbar)
t_c_au = L_au**2 / (2 * mu_au * V_WEAK / hartree_volt)
assert abs(t_c_au * time_au / t_c - 1) < 1e-6
sigma_au = sigma_high * 1e4 * bohr**2 / const.e
v_from_au = 4 * np.pi * sigma_au / EPS_R * L_au * hartree_volt
assert abs(v_from_au / V_HIGH - 1) < 1e-6

thermal_volt = const.k * TEMPERATURE / const.e
spread = np.sqrt(2 * MU * thermal_volt * t_c)
ohmic_loss = 1 - np.exp(-CONDUCTIVITY * t_c / eps)

print(f"thickness {L*1e4:.0f} um, relative permittivity {EPS_R}")
print(f"mobility {MU:.1e} cm2/Vs, temperature {TEMPERATURE:.0f} K")
print(f"initial potentials: high {V_HIGH:.0f} V, weak {V_WEAK:.0f} V")
print(f"initial fields: {field_high/1e6:.2f}, {field_weak/1e6:.2f} MV/cm")
print(f"initial charges: {sigma_high*1e6:.4f}, {sigma_weak*1e6:.4f} uC/cm2")
print(f"front transit time, high film: {transit:.1f} s")
print(f"initial decay rate, high film: {V_HIGH/(2*transit):.2f} V/s")
print(f"potential of high film at transit: {V_HIGH/2:.0f} V")
print(f"crossing time, formula: {t_c:.1f} s = {t_c_au:.3e} atomic units")
print(f"crossing time, 400 sheets: {t_sim:.2f} s")
print(f"shift from 200 to 400 sheets: {t_sim-t_coarse:.3f} s")
print(f"crossing if high film starts at {1.4*V_HIGH:.0f} V: {t_higher:.1f} s")
print(f"crossing with weak film at {V_UPPER:.0f} V: formula {t_upper:.1f} s,"
      f" sheets {t_upper_sim:.1f} s")
print(f"charge left in high film at crossing: {sigma_left*1e6:.4f} uC/cm2")
print(f"ratio to charge of weak film: {sigma_left/sigma_weak:.2f}")
print("time (s), injected film: formula (V), sheets (V)")
for t in (0.0, 100.0, 250.0, 400.0, 600.0, 1000.0):
    print(f"  {t:6.0f} {float(full_injection_formula(t)):8.1f}"
          f" {at(t, v_full):8.1f}")
print(f"both inject fully, at {t_late:.0f} s: high {at(t_late, v_full):.1f} V,"
      f" weak {at(t_late, v_weak_full):.1f} V")
for r, predicted, simulated in residue_rows:
    print(f"fraction {r:.1f} kept on surface: crossing {predicted:.1f} s,"
          f" sheets {simulated:.1f} s")
print(f"largest kept fraction that allows crossing: below {w:.2f}")
print(f"fraction 0.35 kept: lowest potential {v_stuck.min():.1f} V")
print(f"common threshold law at {t_c:.0f} s: high {at(t_c, v_thr):.1f} V,"
      f" weak {V_WEAK:.1f} V")
print(f"common smooth law at {t_c:.0f} s: high {at(t_c, v_smooth_high):.1f} V,"
      f" weak {at(t_c, v_smooth_weak):.1f} V")
print(f"trapping life {10*transit:.0f} s: crossing {t_trap:.0f} s")
print(f"trapping life {transit:.0f} s: no crossing, potential at"
      f" {times[-1]:.0f} s is {v_trap_fast[-1]:.0f} V")
print(f"diffusion spread at crossing: {spread*1e4:.3f} um")
print(f"rough conductivity {CONDUCTIVITY:.0e} S/cm: weak film loses"
      f" {100*ohmic_loss:.2f} % by crossing")
print(f"rough breakdown field {BREAKDOWN/1e6:.0f} MV/cm: high film starts at"
      f" {100*field_high/BREAKDOWN:.0f} % of it")
print(f"mobility ten times larger: crossing {t_c/10:.1f} s")
print("all good")
```

Printed output:

```
thickness 25 um, relative permittivity 2.3
mobility 1.0e-11 cm2/Vs, temperature 300 K
initial potentials: high 2500 V, weak 750 V
initial fields: 1.00, 0.30 MV/cm
initial charges: 0.2036, 0.0611 uC/cm2
front transit time, high film: 250.0 s
initial decay rate, high film: 5.00 V/s
potential of high film at transit: 1250 V
crossing time, formula: 416.7 s = 1.723e+19 atomic units
crossing time, 400 sheets: 416.67 s
shift from 200 to 400 sheets: -0.000 s
crossing if high film starts at 3500 V: 416.7 s
crossing with weak film at 1750 V: formula 150.0 s, sheets 150.0 s
charge left in high film at crossing: 0.1222 uC/cm2
ratio to charge of weak film: 2.00
time (s), injected film: formula (V), sheets (V)
       0   2500.0   2500.0
     100   2000.0   2000.0
     250   1250.0   1250.0
     400    781.3    781.3
     600    520.8    520.8
    1000    312.5    312.5
both inject fully, at 1000 s: high 312.5 V, weak 312.5 V
fraction 0.1 kept on surface: crossing 428.9 s, sheets 428.9 s
fraction 0.2 kept on surface: crossing 477.5 s, sheets 477.5 s
largest kept fraction that allows crossing: below 0.30
fraction 0.35 kept: lowest potential 875.0 V
common threshold law at 417 s: high 949.0 V, weak 750.0 V
common smooth law at 417 s: high 931.4 V, weak 641.0 V
trapping life 2500 s: crossing 461 s
trapping life 250 s: no crossing, potential at 1500 s is 1302 V
diffusion spread at crossing: 0.147 um
rough conductivity 1e-18 S/cm: weak film loses 0.20 % by crossing
rough breakdown field 5 MV/cm: high film starts at 20 % of it
mobility ten times larger: crossing 41.7 s
all good
```
